\section*{Model and conventions}

I treat two like monovalent ions, neighbours in a single file on the axis of a model metallic carbon nanotube. The radius measured to the carbon nuclei is $a=$ 0.5~nm, the ion spacing is $s=$ 1~nm and the temperature is 300~K. I use SI units, point charges $q=e$ and a grounded wall.

The wall responds as an ideal conductor whose surface, the image surface, lies a distance $d$ inside the carbon radius. I assume $d=$ 0.1~nm, so the conducting radius is
\begin{equation}
R=a-d ,
\end{equation}
which equals 0.400~nm. The pore interior has a uniform relative permittivity $\varepsilon$, assumed to be 2. In these notes I call the spacing superionic if the repulsion of the like-charged pair is below $k_{\mathrm B}T$.

\section*{Wrong attempt: the wall placed at the carbon nuclei}

This attempt is wrong. I took the tube radius as the conducting radius and wrote
\begin{equation}
\phi_{\mathrm w}(a,z)=0 .
\label{eq:fault}
\end{equation}
With one ion at the origin, an expansion in radial modes then gave
\begin{equation}
\phi_{\mathrm w}(r,z)=\frac{q}{2\pi\varepsilon\varepsilon_0 a}\sum_{m=1}^{\infty}
\frac{J_0(x_m r/a)}{x_m J_1(x_m)^2}\,e^{-x_m|z|/a},
\qquad J_0(x_m)=0 .
\label{eq:wrong}
\end{equation}
The first zero is $x_1=$ 2.405, so the decay length came out as $a/x_1=$ 0.208~nm. Summing three modes, I found a pair energy $U_{\mathrm w}=q\phi_{\mathrm w}(0,s)$ of 36.3~meV. Since $k_{\mathrm B}T$ is 25.9~meV, I concluded that the spacing is not superionic. That conclusion is wrong too.

\section*{Symptom}

The model requires zero potential on the image surface $r=R$. I put $r=R$ and $z=s$ into \eqref{eq:wrong} and got 9.68~mV. A grounded conductor cannot carry that potential on its surface, so the attempt contradicts the model.

\section*{Faulty line}

The fault is \eqref{eq:fault}. It grounds the cylinder through the nuclei, whereas the model grounds the image surface. The mode expansion is sound, but it was applied to a pore that is too wide by $d$ all round. The condition should read
\begin{equation}
\phi(R,z)=0 .
\label{eq:bc}
\end{equation}

\section*{Mended derivation}

Inside the pore I solve
\begin{equation}
-\nabla^2\phi=\frac{q}{\varepsilon\varepsilon_0}\,\delta^3(\mathbf r)
\end{equation}
with \eqref{eq:bc} and $\phi\to0$ as $|z|\to\infty$. The source is on the axis, so the axially symmetric modes suffice:
\begin{equation}
\phi=\sum_{m=1}^{\infty} A_m(z)J_0(k_m r),\qquad k_m=\frac{x_m}{R}.
\end{equation}
Their norm is
\begin{equation}
\int_0^R J_0(k_m r)^2\,r\,dr=\tfrac12R^2J_1(x_m)^2 .
\end{equation}
Projecting Poisson's equation on mode $m$ over the cross-section gives
\begin{equation}
-A_m''+k_m^2A_m=\frac{q}{\pi\varepsilon\varepsilon_0R^2J_1(x_m)^2}\,\delta(z).
\end{equation}
The decaying solution of $-g''+k^2g=\delta(z)$ is $g=e^{-k|z|}/(2k)$, because its slope drops by one at $z=0$. Hence
\begin{equation}
\phi(r,z)=\frac{q}{2\pi\varepsilon\varepsilon_0R}\sum_{m=1}^{\infty}
\frac{J_0(x_mr/R)}{x_mJ_1(x_m)^2}\,e^{-x_m|z|/R}.
\end{equation}
Every term vanishes at $r=R$, so the symptom is gone. The pair energy is $U(s)=q\phi(0,s)$. Since $x_1$ is the smallest zero, the first mode dominates as $s/R\to\infty$:
\begin{equation}
U(s)\simeq\frac{q^2}{2\pi\varepsilon\varepsilon_0R}\,
\frac{e^{-x_1s/R}}{x_1J_1(x_1)^2}.
\label{eq:tail}
\end{equation}
The decay length is $R/x_1=$ 0.166~nm. Three modes give $U=$ 13.6~meV, below $k_{\mathrm B}T$, so the model spacing is superionic.

\section*{The same repair in a slit}

Between grounded image planes at $z=0$ and $z=L$, the modes are $\sin(n\pi z/L)$ with norm $L/2$. For a charge at height $z_0$ on the line $r=0$, each radial amplitude is proportional to the two-dimensional screened Green function $K_0(n\pi r/L)/(2\pi)$. Therefore
\begin{equation}
\phi=\frac{q}{\pi\varepsilon\varepsilon_0L}\sum_{n=1}^{\infty}
\sin\frac{n\pi z}{L}\,\sin\frac{n\pi z_0}{L}\,K_0\!\left(\frac{n\pi r}{L}\right).
\end{equation}
For $r\gg L$ and both points on the midplane, the first mode gives
\begin{equation}
\phi\simeq\frac{q}{\pi\varepsilon\varepsilon_0L}\sqrt{\frac{L}{2r}}\;e^{-\pi r/L}.
\end{equation}
A midplane charge has images $(-1)^nq$ at distances $nL$ on both sides. With the factor one half for induced charge, its self-energy is
\begin{equation}
W=\frac12\,\frac{2q^2}{4\pi\varepsilon\varepsilon_0L}\sum_{n=1}^{\infty}\frac{(-1)^n}{n}
=-\frac{q^2\ln2}{4\pi\varepsilon\varepsilon_0L}.
\end{equation}
If the planes of nuclei lie $d$ behind the image planes, their spacing is $L+2d$. Using it for $L$ would multiply $W$ by $L/(L+2d)$.

\section*{Size of the error in the nanotube}

The attempt overstates the pair energy by a factor of 2.67. Applying \eqref{eq:tail} to both radii shows where this comes from:
\begin{equation}
\frac{U_{\mathrm w}}{U}\simeq\frac{R}{a}\,
\exp\!\left[x_1s\left(\frac1R-\frac1a\right)\right],
\end{equation}
which evaluates to 2.66. The permittivity cancels. Because $R<a$, the exponent is positive and this factor grows exponentially with spacing. In the model, an offset of 0.1~nm is enough to reverse the verdict on the superionic criterion.